# Input impedance and phase of a semi-infinite RC line: test program

```python
# Result under test: a semi-infinite uniform RC line has input impedance
#   Z = sqrt(r / (i w c)),  phase -45 degrees at every w > 0,
# r = series resistance per length, c = shunt capacitance per length,
# w = angular frequency, time factor exp(+i w t).
# delta = sqrt(2/(w r c)) is the depth where the voltage amplitude is 1/e.
# Example: SnO2 strip on SiO2 over a metal ground plane. SI units inside.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

q, hbar, m_e = const.e, const.hbar, const.m_e
eps0, mu0, k_B = const.epsilon_0, const.mu_0, const.k


def phase(z):
    return np.degrees(np.angle(z))


# ---- Time-domain test: diffusion of voltage, r = c = 1, w = 2, delta = 1
w_sim, dx, nodes, per_period, periods = 2.0, 0.02, 300, 400, 30
dt = 2 * np.pi / w_sim / per_period
A = (np.diag(-2 * np.ones(nodes)) + np.diag(np.ones(nodes - 1), 1)
     + np.diag(np.ones(nodes - 1), -1)) / dx**2
A[-1, -2] = 2 / dx**2                     # open end: half-cell capacitor
left = np.linalg.inv(np.eye(nodes) - dt * A / 2)
step = left @ (np.eye(nodes) + dt * A / 2)
drive = left[:, 0] * dt / (2 * dx**2)
v = np.zeros(nodes)
v_phasor = np.zeros(nodes, complex)
i_phasor, source_phasor = 0j, 0j
for n in range(periods * per_period):
    t0, t1 = n * dt, (n + 1) * dt
    v = step @ v + drive * (np.sin(w_sim * t0) + np.sin(w_sim * t1))
    if n >= (periods - 1) * per_period:
        s = np.sin(w_sim * t1)
        current = (s - v[0]) / dx + dx / 2 * w_sim * np.cos(w_sim * t1)
        weight = 2 / per_period * np.exp(-1j * w_sim * t1)
        v_phasor += weight * v
        i_phasor += weight * current
        source_phasor += weight * s
z_sim = source_phasor / i_phasor
all_v = np.concatenate(([source_phasor], v_phasor))
cell = np.full(nodes + 1, dx)
cell[0] = cell[-1] = dx / 2
resistive = np.sum(abs(np.diff(all_v) / dx)**2) * dx
reactive = w_sim * np.sum(cell * abs(all_v)**2)
depth_ratio = all_v[round(1 / dx)] / source_phasor
assert abs(z_sim / np.sqrt(1 / (1j * w_sim)) - 1) < 2e-3
assert abs(depth_ratio - np.exp(-1 - 1j)) < 2e-3
assert abs(resistive / reactive - 1) < 4e-3

# ---- Example inputs (rough typical values)
density, mobility = 1e25, 20e-4
film, oxide, width, length = 100e-9, 100e-9, 1e-3, 20e-3
eps_oxide, eps_film, temperature = 3.9, 10.0, 300.0
v_drive = 10e-3
sheet_r = 1 / (q * density * mobility * film)
area_c = eps_oxide * eps0 / oxide
r, c = sheet_r / width, area_c * width
OPEN, SHORT = 1e30, 0.0


def z_line(f):
    return np.sqrt(r / (2j * np.pi * f * c))


def delta(f):
    return np.sqrt(2 / (2 * np.pi * f * r * c))


def ladder(f, load, series=1.0, shunt=1.0, cells=4000):
    """Combine small T cells in series and parallel, starting at the load."""
    half = r * series * length / cells / 2
    y = 2j * np.pi * f * c * shunt * length / cells
    z = complex(load)
    for _ in range(cells):
        z = half + 1 / (y + 1 / (half + z))
    return z


# ---- Ladder tests on the actual strip
freqs = [1e4, 1e5, 1e6]
z_ladder = [ladder(f, OPEN) for f in freqs]
for f, z in zip(freqs, z_ladder):
    echo = np.exp(-2 * length / delta(f))
    assert abs(z / z_line(f) - 1) < 2 * echo / (1 - echo) + 1e-4
slope = np.log10(abs(z_ladder[2] / z_ladder[1]))
assert abs(slope + 0.5) < 1e-4

# Any passive load: reflection formula and the bound 1 + sqrt(2)
f = freqs[0]
z0 = z_line(f)
echo = np.exp(-2 * (1 + 1j) * length / delta(f))
bound = 1 + np.sqrt(2)
limit = 2 * bound * abs(echo) / (1 - bound * abs(echo))
worst, largest_rho = 0.0, 0.0
for load in [OPEN, SHORT, abs(z0), 1j * abs(z0), -1j * abs(z0),
             (1 + 2j) * abs(z0)]:
    rho = (load - z0) / (load + z0)
    z = ladder(f, load)
    assert abs(z / (z0 * (1 + rho * echo) / (1 - rho * echo)) - 1) < 1e-4
    worst = max(worst, abs(z / z0 - 1))
    largest_rho = max(largest_rho, abs(rho))
assert worst < limit + 1e-4
scan = np.array([x * np.exp(1j * a) for x in np.logspace(-3, 3, 301)
                 for a in np.linspace(-np.pi / 2, np.pi / 2, 181)])
scan_rho = abs((scan * abs(z0) - z0) / (scan * abs(z0) + z0))
assert scan_rho.max() <= bound + 1e-9
assert abs(largest_rho - bound) < 1e-9

# Low frequency: the far end is felt and the 45-degree law fails
f_low = 100.0
z_open, z_short = ladder(f_low, OPEN), ladder(f_low, SHORT)
gamma_l = (1 + 1j) * length / delta(f_low)
assert abs(z_open / (z_line(f_low) / np.tanh(gamma_l)) - 1) < 1e-4
assert abs(z_short / (z_line(f_low) * np.tanh(gamma_l)) - 1) < 1e-4
assert abs(phase(z_open) + 45) > 30 and abs(phase(z_short) + 45) > 30
f_cross = 1 / (np.pi * r * c * length**2)

# Half-angle rules, tested with deliberately large loss and inertia
half_angle = np.degrees(np.arctan(0.2)) / 2
assert abs(phase(ladder(1e5, OPEN, shunt=1 - 0.2j)) + 45 - half_angle) < 0.01
assert abs(phase(ladder(1e5, OPEN, series=1 + 0.2j)) + 45 - half_angle) < 0.01

# ---- Sizes of some neglected effects (rough inputs)
# Not included: capacitance of the contact pad to the metal plane, which can
# turn the phase by more than the shifts below.
w_high = 2 * np.pi * freqs[2]
contact, loss_tangent = 10.0, 1e-3
contact_shift = phase(z_line(freqs[2]) + contact) + 45
loss_shift = np.degrees(np.arctan(loss_tangent)) / 2
mass_a, mass_c = 0.30, 0.23
mass_dos = (mass_a**2 * mass_c)**(1 / 3)
tau = mobility * mass_dos * m_e / q
inertia_shift = np.degrees(np.arctan(w_high * tau)) / 2
magnetic = w_high * mu0 * (oxide + film) / width / r
fringe = 2 * oxide / (np.pi * width) * np.log(np.pi * width / (2 * oxide))
fermi = hbar**2 * (3 * np.pi**2 * density)**(2 / 3) / (2 * mass_dos * m_e)
kT = k_B * temperature


def fermi_integral(eta):
    return quad(lambda x: np.sqrt(x) * expit(eta - x), 0, 60, limit=200)[0]


target = 2 / 3 * (fermi / kT)**1.5
eta = brentq(lambda e: fermi_integral(e) - target, -5, 20)
d_int = (fermi_integral(eta + 1e-2) - fermi_integral(eta - 1e-2)) / 2e-2
screening = np.sqrt(eps_film * eps0 * kT / (q**2 * density) * target / d_int)
screen_z = np.sqrt(1 + screening * eps_oxide / (eps_film * oxide)) - 1
surface_charge, offset = 1e16, 0.5
surface_z = 1 / np.sqrt(1 - surface_charge / (density * film)) - 1
offset_fraction = area_c * offset / (q * density * film)
aniso_z = np.sqrt(mass_a / mass_c) - 1
hot = 350.0
hot_z = np.sqrt((hot / temperature)**1.5) - 1
barrier, tunnel_mass, breakdown = 3.0, 0.4, 10.0
kappa = np.sqrt(2 * tunnel_mass * m_e * barrier * q) / hbar
log_tunnel = -2 * kappa * oxide / np.log(10)
field = (offset + v_drive) / oxide / 1e8

# ---- Output
print(f"simulated phase of Z: {phase(z_sim):.2f} deg")
print(f"simulated resistive/reactive power: {resistive / reactive:.4f}")
print(f"simulated |V(delta)/V(0)|: {abs(depth_ratio):.4f}")
print(f"simulated phase of V(delta)/V(0): {np.angle(depth_ratio):.4f} rad")
print(f"carrier density: {density / 1e6:.1e} cm^-3")
print(f"mobility: {mobility * 1e4:.0f} cm2/Vs")
print(f"film, oxide thickness: {film * 1e9:.0f}, {oxide * 1e9:.0f} nm")
print(f"strip width, length: {width * 1e3:.0f}, {length * 1e3:.0f} mm")
print(f"relative permittivity SiO2, SnO2: {eps_oxide}, {eps_film}")
print(f"sheet resistance: {sheet_r:.0f} ohm per square")
print(f"capacitance per area: {area_c * 1e5:.2f} nF/cm2".replace(
    f"{area_c * 1e5:.2f}", f"{area_c * 1e9 / 1e4:.2f}"))
print(f"r: {r / 1e3:.0f} ohm/mm")
print(f"c: {c * 1e9:.1f} pF/mm")
for f, z in zip(freqs, z_ladder):
    zf = z_line(f)
    print(f"f = {f / 1e3:.0f} kHz: delta = {delta(f) * 1e3:.3f} mm")
    print(f"  formula |Z| = {abs(zf):.1f} ohm, phase = {phase(zf):.2f} deg")
    print(f"  open ladder |Z| = {abs(z):.1f} ohm, phase = {phase(z):.2f} deg")
z_mid = z_line(freqs[1])
print(f"100 kHz: Re Z = {z_mid.real:.1f}, Im Z = {z_mid.imag:.1f} ohm")
print(f"drive amplitude: {v_drive * 1e3:.0f} mV")
print(f"100 kHz current amplitude: {v_drive / abs(z_mid) * 1e6:.3f} uA")
print(f"100 kHz current lead: {1e6 / (8 * freqs[1]):.2f} us")
print(f"ladder log-log slope, 100 kHz to 1 MHz: {slope:.4f}")
print(f"10 kHz worst load deviation of Z: {100 * worst:.3f} %")
print(f"10 kHz bound on load deviation: {100 * limit:.3f} %")
print(f"frequency where delta = length: {f_cross:.0f} Hz")
print(f"100 Hz phase, open end: {phase(z_open):.2f} deg")
print(f"100 Hz phase, shorted end: {phase(z_short):.2f} deg")
print(f"contact {contact:.0f} ohm, 1 MHz phase shift: {contact_shift:.3f} deg")
print(f"loss tangent {loss_tangent:.0e}, phase shift: {loss_shift:.3f} deg")
print(f"electron inertia, 1 MHz phase shift: {inertia_shift:.1e} deg")
print(f"magnetic reactance / resistance, 1 MHz: {magnetic:.1e}")
print(f"edge fringing, overestimate with oxide all around: {100 * fringe:.3f} %")
print(f"masses a, c, density of states: {mass_a}, {mass_c}, {mass_dos:.3f} m_e")
print(f"Fermi level above band edge / kT at 300 K: {eta:.2f}")
print(f"semiclassical screening length: {screening * 1e9:.2f} nm")
print(f"screening, rise of |Z| (semiclassical, likely low): {100 * screen_z:.2f} %")
print(f"surface charge: {surface_charge / 1e4:.0e} electrons/cm2")
print(f"rise of |Z| at this low charge (adsorbed oxygen: several %): {100 * surface_z:.2f} %")
print(f"electrode offset: {offset} V")
print(f"offset, carrier change: {100 * offset_fraction:.3f} %")
print(f"mass anisotropy, single crystal, spread of |Z|: {100 * aniso_z:.0f} %")
print(f"mobility as T^-1.5, {hot:.0f} K: |Z| up {100 * hot_z:.0f} %")
print(f"barrier {barrier} eV, tunnel mass {tunnel_mass} m_e")
print(f"log10 of tunnelling factor: {log_tunnel:.0f}")
print(f"oxide field: {field:.3f} MV/cm; rough breakdown {breakdown:.0f} MV/cm")
print("all good")
```

Output:

```
simulated phase of Z: -45.01 deg
simulated resistive/reactive power: 0.9998
simulated |V(delta)/V(0)|: 0.3678
simulated phase of V(delta)/V(0): -1.0000 rad
carrier density: 1.0e+19 cm^-3
mobility: 20 cm2/Vs
film, oxide thickness: 100, 100 nm
strip width, length: 1, 20 mm
relative permittivity SiO2, SnO2: 3.9, 10.0
sheet resistance: 3121 ohm per square
capacitance per area: 34.53 nF/cm2
r: 3121 ohm/mm
c: 345.3 pF/mm
f = 10 kHz: delta = 5.435 mm
  formula |Z| = 11993.1 ohm, phase = -45.00 deg
  open ladder |Z| = 12000.4 ohm, phase = -45.06 deg
f = 100 kHz: delta = 1.719 mm
  formula |Z| = 3792.6 ohm, phase = -45.00 deg
  open ladder |Z| = 3792.6 ohm, phase = -45.00 deg
f = 1000 kHz: delta = 0.543 mm
  formula |Z| = 1199.3 ohm, phase = -45.00 deg
  open ladder |Z| = 1199.3 ohm, phase = -45.00 deg
100 kHz: Re Z = 2681.7, Im Z = -2681.7 ohm
drive amplitude: 10 mV
100 kHz current amplitude: 2.637 uA
100 kHz current lead: 1.25 us
ladder log-log slope, 100 kHz to 1 MHz: -0.5000
10 kHz worst load deviation of Z: 0.308 %
10 kHz bound on load deviation: 0.308 %
frequency where delta = length: 738 Hz
100 Hz phase, open end: -84.85 deg
100 Hz phase, shorted end: -5.15 deg
contact 10 ohm, 1 MHz phase shift: 0.336 deg
loss tangent 1e-03, phase shift: 0.029 deg
electron inertia, 1 MHz phase shift: 5.6e-07 deg
magnetic reactance / resistance, 1 MHz: 5.1e-10
edge fringing, overestimate with oxide all around: 0.062 %
masses a, c, density of states: 0.3, 0.23, 0.275 m_e
Fermi level above band edge / kT at 300 K: 1.96
semiclassical screening length: 1.65 nm
screening, rise of |Z| (semiclassical, likely low): 0.32 %
surface charge: 1e+12 electrons/cm2
rise of |Z| at this low charge (adsorbed oxygen: several %): 0.50 %
electrode offset: 0.5 V
offset, carrier change: 0.108 %
mass anisotropy, single crystal, spread of |Z|: 14 %
mobility as T^-1.5, 350 K: |Z| up 12 %
barrier 3.0 eV, tunnel mass 0.4 m_e
log10 of tunnelling factor: -487
oxide field: 0.051 MV/cm; rough breakdown 10 MV/cm
all good
```
